# Electron Counting and Stoichiometry Slopes of Reconstructed GaAs(111)A and (111)B

## Problem

Zinc-blende GaAs has two inequivalent polar (111) faces. On the ideal (111)A face each outermost atom is Ga, with three bonds to As atoms below it and one broken bond along the outward normal. On the ideal (111)B face the roles of Ga and As are exchanged. Consider two reconstructions whose (2x2) cell contains four surface sites:

- **Vacancy structure on (111)A:** one of the four outermost Ga atoms is missing.
- **Trimer structure on (111)B:** the As layer is complete, and three additional As atoms form a triangle above it. Each is bonded to the other two and to one As atom of the layer. The fourth As atom of the layer, the rest atom, has no atom above it.

(a) Determine whether the electrons of each structure fill all bonds and all As lone pairs while leaving the Ga dangling orbitals empty.

(b) At fixed structure and zero temperature, find how the surface energy per cell varies with the arsenic chemical potential \(\mu_{\rm As}\), when the surface is in equilibrium with bulk GaAs.

Energies are in eV and lengths in Å. The crystal is unstrained, and its lattice constant is rounded to \(a=5.65\) Å.

## First estimate by scaling

**Electrons.** An ideal face has one dangling orbital per site, hence four per (2x2) cell. Each holds a number of electrons of order one, whereas the favourable number is zero or two. The mismatch is therefore a few electrons per cell. Removing or adding an atom also changes the count by a few electrons, so one point defect or small cluster per cell is the right scale for a cure. Scaling cannot show that the cancellation is complete.

**Composition.** Let a crystal have \(n\) atoms along an edge. Its volume contains of order \(n^3\) atoms in the bulk ratio 1:1. An imbalance \(N_{\rm As}-N_{\rm Ga}\) can arise at the facets, in proportion to \(n^2\), with corrections of order \(n\) from the edges. The chemical potential couples to this imbalance, so the slope of the surface energy is of order one atom per site or per cell.

The corresponding areas follow from the distance \(a/\sqrt2\) between neighbouring sites:

\[
A_{1\times1}=\frac{\sqrt3}{2}\left(\frac{a}{\sqrt2}\right)^2
=\frac{\sqrt3}{4}a^2=13.82\ \text{Å}^2,
\qquad A_{2\times2}=4A_{1\times1}=55.29\ \text{Å}^2 .
\]

One atom per (2x2) cell thus corresponds to \(1000/55.29=18.1\) meV/Å\(^2\) per eV.

To turn the scale into a number, suppose provisionally that the ideal faces have no imbalance. This seems natural because a slab made of complete Ga–As bilayers contains equal numbers of Ga and As. Removing one Ga then gives an As excess of 1 on the A face, and adding a trimer gives 3 on the B face. Since an As excess lowers the surface energy as \(\mu_{\rm As}\) rises, the estimated slopes are \(-1\) and \(-3\) per cell, or \(-18.1\) and \(-54.3\) meV/Å\(^2\) per eV.

The weak point is the provisional assumption. The slab has one A face and one B face, so its balance shows only that their imbalances cancel, not that each vanishes. An error of order one atom per cell remains possible on each face.

## Exact solution: electron counting

### The counting rule

In the bulk, every atom has four equivalent bonds. Sharing its valence electrons equally among them, Ga supplies \(3/4\) electron per bond and As supplies \(5/4\). The sum is

\[
\frac34+\frac54=2,
\]

which fills one bond. These fractions are bookkeeping quantities, not measured atomic charges.

When a bond is broken, the Ga orbital keeps \(3/4\) electron and the As orbital \(5/4\). Arsenic is the more electronegative element and its dangling orbital lies lower. The favourable filling is therefore two electrons in each As orbital and none in each Ga orbital. Electron counting asks whether the available number permits this filling exactly.

The ideal faces fail. On A, four Ga orbitals contain

\[
4\times\frac34=3
\]

electrons that should be absent. On B, four As orbitals contain \(4\times5/4=5\) electrons but need 8, so 3 are missing.

### Gallium vacancy on (111)A

Three Ga dangling orbitals remain. The missing Ga atom had three bonds to As atoms below it, and each of these now has one dangling orbital. They are three different As atoms of the cell. The electrons outside intact Ga–As bonds number

\[
3\times\frac34+3\times\frac54=\frac94+\frac{15}{4}=6 .
\]

Three As lone pairs need \(3\times2=6\). The condition is satisfied: the three Ga atoms give up \(9/4\) electrons in total, and the three As atoms need \(3(2-5/4)=9/4\).

### Arsenic trimer on (111)B

The four As atoms of the layer contribute \(5/4\) electron each from their upward orbitals. The three added atoms contribute all five valence electrons each. The number available is

\[
4\times\frac54+3\times5=5+15=20 .
\]

The number needed is

\[
\underbrace{3\times2}_{\text{trimer bonds}}
+\underbrace{3\times2}_{\text{bonds to layer}}
+\underbrace{3\times2}_{\text{trimer lone pairs}}
+\underbrace{1\times2}_{\text{rest-atom lone pair}}
=20 .
\]

This condition is satisfied too. The transfer can be traced. A trimer atom uses three electrons for its three bonds and two for its lone pair, so it is balanced by itself. Each layer atom beneath it brings \(5/4\) electron to a bond in which its share is 1, leaving \(1/4\). Three such atoms release \(3/4\), which raises the rest atom from \(5/4\) to 2.

The count uses the bond pattern and not the lateral position of the triangle. A triangle of neighbouring surface sites can be centred on either of two inequivalent hollows, and both give the same result.

### What the rule assumes, seen in a band model

The rule presumes that bonding orbitals and As lone pairs lie below empty Ga orbitals and antibonding orbitals, with a gap between the two groups. Whether this ordering survives when all orbitals interact can be examined in a simple Hamiltonian.

Take one s and three p orbitals on every atom, with round model energies of \(-11.5\) and \(-5.5\) eV for the group-III atom, and \(-19.0\) and \(-9.0\) eV for the group-V atom. An sp\(^3\) hybrid is one quarter s and three quarters p, so the mean hybrid energies are

\[
\frac{-11.5+3(-5.5)}{4}=-7.0\ \text{eV},
\qquad
\frac{-19.0+3(-9.0)}{4}=-11.5\ \text{eV},
\]

in the order assumed above. Atoms bonded at distance \(d\) are coupled by \(\eta\hbar^2/(m d^2)\), where \(m\) is the free-electron mass and \(\eta=-1.3,\ 1.4,\ 2.2,\ -0.6\) for the ss, sp, pp\(\sigma\) and pp\(\pi\) couplings. The Ga–As distance is 2.447 Å, and the As–As distance is set to 2.50 Å.

Each slab has four bilayers. Its back face is closed by four caps per cell, each a single hybrid that replaces a missing bulk neighbour and carries that neighbour's \(3/4\) or \(5/4\) electron. The matrix is diagonalized on a \(6\times6\) mesh of wave vectors. The number of filled bands is identified by the widest gap found within six bands of half the electron number.

| Face | Electrons | Bands below gap | Electrons minus capacity | Gap (eV) |
|---|---:|---:|---:|---:|
| A ideal | 131 | 64 | +3 | 1.76 |
| A vacancy | 128 | 64 | 0 | 1.45 |
| B ideal | 133 | 68 | −3 | 1.88 |
| B trimer, hollow 1 | 148 | 74 | 0 | 1.88 |
| B trimer, hollow 2 | 148 | 74 | 0 | 1.75 |

Each band holds two electrons per cell. For the vacancy slab, \(128-2\times64=0\); for the trimer slabs, \(148-2\times74=0\). The ideal faces miss by the three electrons found by hand. The gaps belong to this unrelaxed model and are not predictions for GaAs. They show that the level ordering required by the rule occurs in the model, on the mesh used.

Electron counting does not establish that a structure has the lowest energy. Several structures can satisfy it, and their energies then differ through strain, electrostatics and bond strengths.

## Exact solution: stoichiometry slopes

### From the grand potential to an atom count

For a crystal with energy \(E\), the relevant zero-temperature potential is

\[
\Omega=E-N_{\rm Ga}\mu_{\rm Ga}-N_{\rm As}\mu_{\rm As}.
\]

Equilibrium with bulk GaAs imposes

\[
\mu_{\rm Ga}+\mu_{\rm As}=\mu_{\rm GaAs},
\]

where \(\mu_{\rm GaAs}\) is the bulk energy per Ga–As pair. Substituting \(\mu_{\rm Ga}=\mu_{\rm GaAs}-\mu_{\rm As}\) gives

\[
\begin{aligned}
\Omega&=E-N_{\rm Ga}(\mu_{\rm GaAs}-\mu_{\rm As})-N_{\rm As}\mu_{\rm As}\\
&=E-N_{\rm Ga}\mu_{\rm GaAs}-(N_{\rm As}-N_{\rm Ga})\mu_{\rm As}.
\end{aligned}
\]

At fixed structure, neither \(E\) nor \(\mu_{\rm GaAs}\) depends on \(\mu_{\rm As}\). Hence

\[
\frac{d\Omega}{d\mu_{\rm As}}=-(N_{\rm As}-N_{\rm Ga}).
\]

Let \(\gamma\) be the surface energy per area and \(\nu\) the As excess \(N_{\rm As}-N_{\rm Ga}\) assigned to one (2x2) cell of a face. Then

\[
\frac{d(\gamma A_{2\times2})}{d\mu_{\rm As}}=-\nu .
\]

What remains is to assign \(\nu\) to one face without the ambiguity of the slab.

### A crystal with one kind of face

A tetrahedral crystal can be bounded by four equivalent A facets and no B facet. The part of its imbalance that grows as \(n^2\) then belongs to A facets alone.

Stack its Ga atoms in triangular layers with \(k=1,\ldots,n\) atoms along an edge. A layer contains \(k(k+1)/2\) atoms, so

\[
N_{\rm Ga}=\sum_{k=1}^{n}\frac{k(k+1)}2=\frac{n(n+1)(n+2)}6 .
\]

Each As atom sits inside a small tetrahedron of four Ga atoms. These small tetrahedra form the same kind of stack with edge \(n-1\), and replacing \(n\) by \(n-1\) gives

\[
N_{\rm As}=\frac{(n-1)n(n+1)}6 .
\]

The difference is

\[
N_{\rm Ga}-N_{\rm As}
=\frac{n(n+1)}6\,[(n+2)-(n-1)]
=\frac{n(n+1)}2 .
\]

Each of the four facets has \(n(n+1)/2\) sites. Their sum, in which an edge atom is counted once for every facet it belongs to, is \(2n(n+1)\). The Ga excess per site is therefore

\[
\frac{n(n+1)/2}{2n(n+1)}=\frac14 .
\]

For \(n=9\) there are 165 Ga atoms, 120 As atoms and 180 facet sites, and \((165-120)/180=1/4\). A different treatment of edge atoms changes terms of order \(n\), not the coefficient of \(n^2\) that defines a facet property.

An ideal A face thus has \(\nu=-4/4=-1\) per (2x2) cell. Exchanging the two species produces a crystal with four B facets, so an ideal B face has \(\nu=+1\). The two cancel in a slab of complete bilayers, as they must.

### The two reconstructions

Removing one Ga atom raises \(N_{\rm As}-N_{\rm Ga}\) by 1. Adding three As atoms raises it by 3. Therefore

\[
\nu_{\rm A,vac}=-1+1=0,\qquad
\nu_{\rm B,tri}=+1+3=4,
\]

and the required slopes per (2x2) cell are

\[
\boxed{\frac{d(\gamma A_{2\times2})}{d\mu_{\rm As}}=0
\ \text{(A, vacancy)},\qquad
\frac{d(\gamma A_{2\times2})}{d\mu_{\rm As}}=-4
\ \text{(B, trimer)}.}
\]

Per (1x1) cell they are 0 and \(-1\). Dividing by area gives 0 for the vacancy structure and

\[
-\frac{4\times1000}{55.29}=-72.3\ \text{meV/Å}^2\ \text{per eV}
\]

for the trimer structure. If \(\mu_{\rm As}\) falls by 0.1 eV, the surface energy of the trimer structure rises by 7.23 meV/Å\(^2\), while that of the vacancy structure does not change.

### How the two counts are connected

The electron count and the atom count are not independent. In a large tetrahedral crystal let \(B\) be the number of Ga–As bonds, \(D\) the number of As–As bonds, \(L\) the number of As lone pairs and \(V\) the number of Ga dangling orbitals. There are no Ga–Ga bonds. Every atom has four orbitals, so

\[
4N_{\rm Ga}=B+V,\qquad 4N_{\rm As}=B+2D+L .
\]

The factor 2 appears because an As–As bond uses two As orbitals. Adding the equations gives

\[
2(B+D)=4N_{\rm Ga}+4N_{\rm As}-V-L .
\]

Let \(\delta\) be the number of valence electrons minus the capacity of all bonds and lone pairs. Then

\[
\begin{aligned}
\delta&=3N_{\rm Ga}+5N_{\rm As}-2(B+D)-2L\\
&=3N_{\rm Ga}+5N_{\rm As}-4N_{\rm Ga}-4N_{\rm As}+V+L-2L\\
&=(N_{\rm As}-N_{\rm Ga})+V-L .
\end{aligned}
\]

Taking the part proportional to facet area, and dividing by the number of surface cells, yields

\[
\nu=L_c-V_c+\delta_c ,
\]

where the subscript denotes a number per (2x2) cell. When electron counting is satisfied, \(\delta_c=0\), and the slope is the number of empty Ga orbitals minus the number of As lone pairs. The vacancy structure has \(\nu=3-3=0\), and the trimer structure has \(\nu=4-0=4\). The ideal faces also fit once their mismatch is included: \(0-4+3=-1\) for A and \(4-0-3=+1\) for B.

This gives the flat line of the vacancy structure a direct meaning: each As lone pair is matched by one empty Ga orbital. On the trimer surface there are four lone pairs and no empty Ga orbital.

## Comparison of estimate and exact result

| Structure | Estimated slope per cell | Exact slope per cell |
|---|---:|---:|
| A, vacancy | −1 | 0 |
| B, trimer | −3 | −4 |
| Sum | −4 | −4 |

Scaling gave the correct order of magnitude for the trimer structure, with a magnitude 25% below the exact one. For the vacancy structure it gave a finite slope where the exact slope vanishes. Both errors have one origin: the estimate assigned no imbalance to the ideal faces, although they carry \(-1\) and \(+1\) atom per cell. These contributions cancel in the sum, which is why a slab cannot reveal the error.

The consequence depends on what is compared. For two structures 1 and 2 of the same face,

\[
\frac{d}{d\mu_{\rm As}}\left[(\gamma_1-\gamma_2)A_{2\times2}\right]
=-(\nu_1-\nu_2),
\]

and the contribution of the ideal face drops out. Bilayer counting therefore ranks reconstructions of one face correctly if it is applied to all of them. For a comparison of A with B facets, as in the equilibrium shape of a crystal, the assignment matters. The error is then 18.1 meV/Å\(^2\) per eV on each face, with opposite signs.

The straight lines hold for a fixed structure at zero temperature. Where a structure with a different \(\nu\) becomes the one of lowest energy as \(\mu_{\rm As}\) varies, the lowest surface energy has a kink. At finite temperature, vibrations and configurational disorder add terms to the free energy. Relaxation of the atoms shifts the height of a line but not its slope, because it leaves the numbers of atoms unchanged.

The lines also have ends. Bulk As forms if \(\mu_{\rm As}\) exceeds its bulk value, and bulk Ga forms if \(\mu_{\rm Ga}\) exceeds its own. With \(\mu_{\rm Ga}=\mu_{\rm GaAs}-\mu_{\rm As}\), the allowed interval is

\[
\mu_{\rm GaAs}-\mu_{\rm Ga}^{\rm bulk}\le\mu_{\rm As}\le\mu_{\rm As}^{\rm bulk}.
\]

Within it, the trimer structure has its lowest surface energy at the As-rich end, while the vacancy structure has the same surface energy throughout.
